# Exciton binding in supported WS2 from the 1s–2s separation: a numerical check

```python
"""Binding energy of a planar exciton from its 1s-2s separation D.
Result under test: a Coulomb (hydrogenic) ladder gives B = 9 D / 8, while a
thin-sheet (Rytova-Keldysh) interaction with the same D and kappa = 1 gives a
much larger B.
Symbols: mu reduced mass / electron mass; kappa mean dielectric constant of the
surroundings; r0 sheet screening length (nm); K = e^2/(4 pi eps0) in eV nm;
E_n s-level energies from the transport gap (eV); B = -E_1; D = E_2 - E_1.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import struve, y0

K = const.e / (4 * np.pi * const.epsilon_0) * 1e9


def kinetic_constant(mu):
    """hbar^2 / (2 mu m_e) in eV nm^2."""
    return const.hbar**2 / (2 * mu * const.m_e) / const.e * 1e18


def rydberg(mu, kappa):
    """Effective Rydberg in eV."""
    return K**2 / (4 * kinetic_constant(mu) * kappa**2)


def potential(r, r0, kappa):
    """Electron-hole interaction in eV; r0 = 0 is the pure Coulomb case."""
    if r0 == 0:
        return -K / (kappa * r)
    x = kappa * r / r0
    return -np.pi * K / (2 * r0) * (struve(0, x) - y0(x))


def solve(r0, kappa, mu, count=2, soft=0.0, cells=3000, rmax=150.0):
    """s levels, mean radii and mean kinetic energies by finite volumes."""
    c = kinetic_constant(mu)
    faces = rmax * (np.arange(cells + 1) / cells)**2
    r = rmax * ((np.arange(cells) + 0.5) / cells)**2
    weight = np.diff(faces**2) / 2
    flux = faces[1:-1] / np.diff(r)
    v = potential(np.sqrt(r**2 + soft**2), r0, kappa)
    diagonal = c * (np.append(flux, 0) + np.insert(flux, 0, 0)) / weight + v
    off = -c * flux / np.sqrt(weight[:-1] * weight[1:])
    energy, vec = eigh_tridiagonal(diagonal, off, select='i',
                                   select_range=(0, count - 1))
    density = vec**2
    return energy, r @ density, energy - v @ density


def separation(r0, kappa, mu, soft=0.0):
    e = solve(r0, kappa, mu, soft=soft)[0]
    return e[1] - e[0]


def fit_r0(target, kappa, mu, soft=0.0):
    return brentq(lambda x: separation(x, kappa, mu, soft) - target,
                  1.0, 20.0, xtol=1e-6)


def gaussian_levels(r0, kappa, mu):
    """Variational levels using only the momentum-space interaction."""
    a = 1 / np.geomspace(0.15, 40.0, 16)**2
    p = a[:, None] + a[None, :]
    overlap = np.pi / p
    kinetic = kinetic_constant(mu) * 4 * np.pi * np.outer(a, a) / p**2

    def attraction(s):
        g = 2 * np.sqrt(s)
        value = quad(lambda u: g * np.exp(-u * u) / (kappa + r0 * g * u),
                     0, 8, limit=200)[0]
        return -K * np.pi / s * value

    v = np.array([[attraction(s) for s in row] for row in p])
    norm = np.sqrt(np.outer(np.diag(overlap), np.diag(overlap)))
    return eigh((kinetic + v) / norm, overlap / norm, eigvals_only=True)


# Inputs: D, mu and the optical line are rough values for supported monolayer
# WS2; kappa is the vacuum value, an effective choice that leaves the substrate
# screening to the fitted r0 (a larger kappa at the same D lowers B)
D, mu, kappa, line_1s = 0.16, 0.16, 1.0, 2.1

# Planar hydrogen: substitute the two states, lengths in a, energies in 2 Ry
x = sp.symbols('x', positive=True)
hydrogen = []
for R in (sp.exp(-2 * x), (1 - 4 * x / 3) * sp.exp(-2 * x / 3)):
    HR = -(sp.diff(R, x, 2) + sp.diff(R, x) / x) / 2 - R / x
    local_energy = sp.simplify(HR / R)
    assert local_energy.is_number
    hydrogen.append(2 * local_energy)
factor = -hydrogen[0] / (hydrogen[1] - hydrogen[0])
assert factor == sp.Rational(9, 8)
B_hyd = float(factor) * D

# Real-space interaction against its oscillatory Fourier-Bessel integral
for z in (0.5, 2.0):
    direct = mp.quadosc(lambda t: mp.besselj(0, z * t) / (1 + t),
                        [0, mp.inf], omega=z)
    assert abs(float(direct) + potential(z, 1.0, 1.0) / K) < 1e-6
# Logarithmic short range and Coulomb long range
assert abs(potential(1e-3, 1, 1) / K - np.log(5e-4) - np.euler_gamma) < 2e-3
assert abs(potential(100.0, 1, 1) * 100 / K + 1) < 1e-3

# Hydrogenic reading: surroundings it would need; solver against exact law
kappa_hyd = np.sqrt(float(hydrogen[1] - hydrogen[0]) * rydberg(mu, 1) / D)
e_coul = solve(0, kappa_hyd, mu, count=3)[0]
law = -rydberg(mu, kappa_hyd) / (np.arange(1, 4) - 0.5)**2
assert np.allclose(e_coul, law, rtol=1e-3)
assert abs(-e_coul[0] - B_hyd) < 1e-3

# Sheet interaction with the same separation
scan = [separation(s, kappa, mu) for s in (2, 4, 6, 8, 10, 14, 20)]
assert np.all(np.diff(scan) < 0)
r0 = fit_r0(D, kappa, mu)
E, radius, kinetic = solve(r0, kappa, mu, count=5)
B = -E[0]
fine = solve(r0, kappa, mu, count=5, cells=6000, rmax=300.0)[0]
assert np.max(np.abs(fine - E)) < 1e-4
E_gauss = gaussian_levels(r0, kappa, mu)
assert np.max(np.abs(E_gauss[:2] - E[:2])) < 5e-4
assert abs(B - 0.32) < 0.04 and B > 1.5 * B_hyd

# Cause: the smaller 1s state is screened more strongly than 2s
screen = K / radius[:2] / -potential(radius[:2], r0, kappa)
bare = -np.array([float(h) for h in hydrogen]) * rydberg(mu, kappa)
reduction = bare / -E[:2]
assert screen[0] > screen[1] > 1 and reduction[0] > reduction[1]

# Hydrogenic extrapolation from successive pairs of the nonhydrogenic ladder
b = 1 / (np.arange(1, 6) - 0.5)**2
limit = E[1:] + np.diff(E) * b[1:] / (b[:-1] - b[1:])
inferred = limit - E[0]
assert np.all(np.diff(inferred) > 0)
assert abs(inferred[0] - B_hyd) < 1e-4 and 0.85 * B < inferred[-1] < B

print(f"Input 1s-2s separation D: {D:.2f} eV")
print(f"Input reduced mass: {mu:.2f} m_e; kappa: {kappa:.1f}")
print(f"Input 1s optical line (rough): {line_1s:.1f} eV")
print(f"K = e^2/(4 pi eps0): {K:.4f} eV nm")
print(f"hbar^2/(2 mu m_e): {kinetic_constant(mu):.4f} eV nm^2")
print(f"Planar hydrogen E_1, E_2: {hydrogen[0]}, {hydrogen[1]} Ry")
print(f"Hydrogenic factor B/D: {factor}")
print(f"Hydrogenic binding: {B_hyd:.3f} eV")
print(f"Binding with the 3D factor 4/3 (wrong here): {4 * D / 3:.3f} eV")
print(f"Effective Rydberg at kappa = 1: {rydberg(mu, 1):.3f} eV")
print(f"kappa required by a hydrogenic ladder: {kappa_hyd:.2f}")
print(f"Hydrogenic 2s-3s spacing: {law[2] - law[1]:.4f} eV")
print(f"Fitted sheet length r0: {r0:.2f} nm")
for n in range(5):
    print(f"Sheet model {n + 1}s: E = {E[n]:.4f} eV, "
          f"mean radius = {radius[n]:.2f} nm")
print(f"Gaussian check of 1s, 2s: {E_gauss[0]:.4f}, {E_gauss[1]:.4f} eV")
print(f"Sheet-model binding B: {B:.3f} eV")
print(f"Ratio q = E_2/E_1: {E[1] / E[0]:.3f} (hydrogenic {1 / 9:.3f})")
print(f"B over hydrogenic binding: {B / B_hyd:.2f}")
print(f"Bare Coulomb 1s, 2s bindings: {bare[0]:.2f}, {bare[1]:.3f} eV")
print(f"Reduction factor of 1s, 2s: {reduction[0]:.1f}, {reduction[1]:.1f}")
print(f"Coulomb/sheet potential at mean radius, 1s, 2s: "
      f"{screen[0]:.2f}, {screen[1]:.2f}")
for n in range(4):
    print(f"1s binding inferred from pair {n + 1}s-{n + 2}s: "
          f"{inferred[n]:.3f} eV")
print(f"Transport gap, hydrogenic: {line_1s + B_hyd:.2f} eV")
print(f"Transport gap, sheet model: {line_1s + B:.2f} eV")

# Sensitivity: r0 is refitted for each change of kappa, mu, softening or D
previous = B
for k in (1.0, 1.5, 2.5):
    length = fit_r0(D, k, mu)
    e = solve(length, k, mu, count=3)[0]
    assert B_hyd < -e[0] <= previous + 1e-6
    previous = -e[0]
    print(f"Refit kappa = {k:.1f}: r0 = {length:.2f} nm, B = {-e[0]:.3f} eV, "
          f"2s-3s = {e[2] - e[1]:.4f} eV")
for m in (0.13, 0.19):
    e = solve(fit_r0(D, kappa, m), kappa, m)[0]
    print(f"Refit mu = {m:.2f} m_e: B = {-e[0]:.3f} eV")
soft = 0.3
e = solve(fit_r0(D, kappa, mu, soft), kappa, mu, soft=soft)[0]
print(f"Refit with potential softened over {soft:.1f} nm: B = {-e[0]:.3f} eV")
for d in (0.15, 0.17):
    e = solve(fit_r0(d, kappa, mu), kappa, mu)[0]
    print(f"D = {d:.2f} eV: hydrogenic {float(factor) * d:.3f} eV, "
          f"sheet model {-e[0]:.3f} eV")
print(f"Mean kinetic energy of 1s: {kinetic[0]:.3f} eV")
print(f"Lower bound on nonparabolicity scale, (mean kinetic)^2/gap: "
      f"{kinetic[0]**2 / (line_1s + B):.4f} eV")
print(f"Thermal energy at 300 K: {const.k * 300 / const.e:.4f} eV")
print("success")
```

Printed output:

```
Input 1s-2s separation D: 0.16 eV
Input reduced mass: 0.16 m_e; kappa: 1.0
Input 1s optical line (rough): 2.1 eV
K = e^2/(4 pi eps0): 1.4400 eV nm
hbar^2/(2 mu m_e): 0.2381 eV nm^2
Planar hydrogen E_1, E_2: -4, -4/9 Ry
Hydrogenic factor B/D: 9/8
Hydrogenic binding: 0.180 eV
Binding with the 3D factor 4/3 (wrong here): 0.213 eV
Effective Rydberg at kappa = 1: 2.177 eV
kappa required by a hydrogenic ladder: 6.96
Hydrogenic 2s-3s spacing: 0.0128 eV
Fitted sheet length r0: 7.88 nm
Sheet model 1s: E = -0.3074 eV, mean radius = 1.57 nm
Sheet model 2s: E = -0.1474 eV, mean radius = 5.23 nm
Sheet model 3s: E = -0.0923 eV, mean radius = 9.75 nm
Sheet model 4s: E = -0.0639 eV, mean radius = 15.14 nm
Sheet model 5s: E = -0.0469 eV, mean radius = 21.43 nm
Gaussian check of 1s, 2s: -0.3074, -0.1474 eV
Sheet-model binding B: 0.307 eV
Ratio q = E_2/E_1: 0.479 (hydrogenic 0.111)
B over hydrogenic binding: 1.71
Bare Coulomb 1s, 2s bindings: 8.71, 0.968 eV
Reduction factor of 1s, 2s: 28.3, 6.6
Coulomb/sheet potential at mean radius, 1s, 2s: 2.64, 1.51
1s binding inferred from pair 1s-2s: 0.180 eV
1s binding inferred from pair 2s-3s: 0.246 eV
1s binding inferred from pair 3s-4s: 0.273 eV
1s binding inferred from pair 4s-5s: 0.286 eV
Transport gap, hydrogenic: 2.28 eV
Transport gap, sheet model: 2.41 eV
Refit kappa = 1.0: r0 = 7.88 nm, B = 0.307 eV, 2s-3s = 0.0551 eV
Refit kappa = 1.5: r0 = 6.88 nm, B = 0.270 eV, 2s-3s = 0.0481 eV
Refit kappa = 2.5: r0 = 5.10 nm, B = 0.230 eV, 2s-3s = 0.0365 eV
Refit mu = 0.13 m_e: B = 0.298 eV
Refit mu = 0.19 m_e: B = 0.316 eV
Refit with potential softened over 0.3 nm: B = 0.311 eV
D = 0.15 eV: hydrogenic 0.169 eV, sheet model 0.291 eV
D = 0.17 eV: hydrogenic 0.191 eV, sheet model 0.324 eV
Mean kinetic energy of 1s: 0.078 eV
Lower bound on nonparabolicity scale, (mean kinetic)^2/gap: 0.0025 eV
Thermal energy at 300 K: 0.0259 eV
success
```
